# Trace-resetting quartic purification of the density matrix, with water as example: verification in Python

```python
# TRS4 density-matrix purification.
# Symbols: H symmetric M x M Hamiltonian (hartree, orthonormal basis), N occupied levels,
# P projector on the N lowest levels, F(x)=x^2(4x-3x^2), G(x)=x^2(1-x)^2, p_g=F+g*G.
# Under test: p_g is the general quartic with p(0)=p'(0)=0, p(1)=1, p'(1)=0;
# g=(N-Tr F)/Tr G resets the trace to N; p_g is monotonic on [0,1] and maps it into itself
# iff 0<=g<=6; with fallbacks X^2 (g<0), 2X-X^2 (g>6) the iteration reaches P; convergence
# is quadratic: with occupied eigenvalues 1-d_i, virtual e_a, s=sum d=sum e,
# s<=1/(4 max(N,M-N)) gives 0<=g<=6 and s'<=6s^2; asymptotically g->6 gv/(go+gv),
# s'/s^2->6/(go+gv) for HOMO and LUMO degeneracies go, gv.
import numpy as np, sympy as sp, mpmath as mp
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, lib
lib.num_threads(1)
F = lambda t: t**2*(4*t - 3*t**2)
G = lambda t: t**2*(1 - t)**2

# ---- family from the four end conditions
x, g = sp.symbols('x g')
a = sp.symbols('a0:5')
q = sum(a[k]*x**k for k in range(5))
dq = sp.diff(q, x)
sol = sp.solve([q.subs(x, 0), dq.subs(x, 0), q.subs(x, 1) - 1, dq.subs(x, 1), a[2] - g], a, dict=True)
assert len(sol) == 1
fam = sp.expand(q.subs(sol[0]))
assert sp.expand(fam - F(x) - g*G(x)) == 0
assert sp.expand(fam.subs(g, 3) - (3*x**2 - 2*x**3)) == 0
assert sp.expand(fam.subs(x, 1 - x) - 1 + fam.subs(g, 6 - g)) == 0
assert sp.expand(sp.diff(fam, x) - 2*x*(1 - x)*(g*(1 - x) + (6 - g)*x)) == 0
assert sp.expand(fam - x - x*(1 - x)*(2*x - 1 + (g - 3)*x*(1 - x))) == 0
assert sp.expand(sp.expand(1 - fam.subs(x, 1 - x)).coeff(x, 2) - (6 - g)) == 0
print("family p =", sp.collect(fam, x))
p = sp.lambdify((x, g), fam, 'numpy')

# ---- limits of gamma found by bisection on a grid of spacing 1e-4
grid = np.linspace(0, 1, 10001)
monotone = lambda c: np.diff(p(grid, c)).min() > -1e-14
inside = lambda c: p(grid, c).min() > -1e-14 and p(grid, c).max() < 1 + 1e-14
def edge(test, good, bad):
    for _ in range(40):
        mid = 0.5*(good + bad)
        good, bad = (mid, bad) if test(mid) else (good, mid)
    return good
for name, test in (("monotonic", monotone), ("maps into [0,1]", inside)):
    lo, hi = edge(test, 3., -5.), edge(test, 3., 11.)
    assert abs(lo) < 1e-3 and abs(hi - 6) < 1e-3   # grid resolves the edges to about 4 spacings
    print(f"{name} on grid for gamma from {lo:.4f} to {hi:.4f}")
for c, sign in ((-4., 1), (10., -1)):
    r = minimize_scalar(lambda t: sign*p(t, c), bounds=(0, 1), method='bounded', options={'xatol': 1e-11})
    assert abs(r.x - c/(2*c - 6)) < 1e-6 and not 0 <= p(r.x, c) <= 1
    print(f"gamma={c:.0f}: extremum at x*={r.x:.6f}, p(x*)={p(r.x, c):.6f}")
for c in (0., 1.5, 3., 6.):
    root = brentq(lambda t: p(t, c) - t, 0.05, 0.95, xtol=1e-14)
    assert abs(root - 2/(c - 1 + np.sqrt((c - 3)**2 + 4))) < 1e-12
    slope = (p(root + 1e-6, c) - p(root - 1e-6, c))/2e-6
    assert slope > 1
    if c != 1.5:
        print(f"gamma={c:.0f}: fixed point beta={root:.6f}, slope={slope:.6f}")

# ---- matrix algorithm
def gershgorin(H):
    rad = np.abs(H).sum(1) - np.abs(np.diag(H))
    return (np.diag(H) - rad).min(), (np.diag(H) + rad).max()
def poly_step(X, X2, c):
    Y = X2 @ (c*np.eye(len(X)) + (4 - 2*c)*X + (c - 3)*X2)
    return 0.5*(Y + Y.T)
def trs4(H, N):
    lo, hi = gershgorin(H)
    X = (hi*np.eye(len(H)) - H)/(hi - lo)
    hist, mults = [], 0
    for _ in range(200):
        X2 = X @ X
        trF, trG = 4*np.sum(X2*X) - 3*np.sum(X2*X2), np.sum((X - X2)**2)
        if trG < 1e-11 and abs(np.trace(X) - N) < 1e-3:
            hist.append(('last', 3.0, trF, trG, X))
            return poly_step(X, X2, 3.0), hist, mults + 2
        c = (N - trF)/trG
        kind = 'X^2' if c < 0 else '2X-X^2' if c > 6 else 'F+gG'
        hist.append((kind, c, trF, trG, X))
        mults += 2 if kind == 'F+gG' else 1
        X = X2 if c < 0 else 2*X - X2 if c > 6 else poly_step(X, X2, c)
    raise AssertionError("no convergence")

# ---- water RHF/6-31G
bohr_A = pc['Bohr radius'][0]*1e10
eV = pc['Hartree energy in eV'][0]
r_A, angle = 0.96, 104.5
R, h = r_A/bohr_A, np.radians(angle/2)
mol = gto.M(atom=[('O', (0, 0, 0)), ('H', (R*np.sin(h), 0, R*np.cos(h))),
                  ('H', (-R*np.sin(h), 0, R*np.cos(h)))], unit='Bohr', basis='6-31g', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.kernel()
assert mf.converged
w, U = np.linalg.eigh(mf.get_ovlp())
Z = U @ np.diag(w**-0.5) @ U.T
H = Z @ mf.get_fock() @ Z; H = 0.5*(H + H.T)
M, N = len(H), mol.nelectron//2
eps, C = np.linalg.eigh(H)
lo, hi = gershgorin(H)
x0 = (hi - eps)/(hi - lo)
print(f"water: R(OH)={r_A} A = {R:.5f} bohr, angle={angle} deg, M={M}, N={N}")
print(f"levels (Ha): lowest {eps[0]:.5f} HOMO {eps[N-1]:.5f} LUMO {eps[N]:.5f} top {eps[-1]:.5f}")
print(f"Gershgorin bounds (Ha): {lo:.5f} {hi:.5f}")
print(f"X0 eigenvalues: core {x0[0]:.5f} HOMO {x0[N-1]:.5f} LUMO {x0[N]:.5f}")
X, hist, mults = trs4(H, N)
X0, g0 = hist[0][4], hist[0][1]
over = np.linalg.eigvalsh(poly_step(X0, X0 @ X0, g0)).max()
assert g0 > 6 and over > 1
print(f"step 0: TrF={hist[0][2]:.6f} TrG={hist[0][3]:.6f} gamma={g0:.5f}")
print(f"unrestricted step 0 would give largest eigenvalue {over:.5f}")
print(" n  branch     gamma    Tr X_n      Tr G_n")
for n, (kind, c, trF, trG, Xn) in enumerate(hist):
    print(f"{n:2d} {kind:7s} {c:8.4f} {np.trace(Xn):9.6f} {trG:11.4e}")
k = next(n for n, e in enumerate(hist) if e[0] == 'F+gG')
Xk = hist[k][4]; ev = np.linalg.eigvalsh(Xk)
assert abs(brentq(lambda c: p(ev, c).sum() - N, -50, 50, xtol=1e-13) - hist[k][1]) < 1e-9
assert abs(F(ev).sum() - hist[k][2]) < 1e-11 and abs(G(ev).sum() - hist[k][3]) < 1e-11
tr_after, tr_mc = np.trace(hist[k+1][4]), np.trace(poly_step(Xk, Xk @ Xk, 3.0))
assert abs(np.trace(Xk) - N) > 1e-3 and abs(tr_after - N) < 1e-11 and abs(tr_mc - N) > 1e-3
print(f"first reset n={k}: TrF={hist[k][2]:.6f}, Tr after={tr_after:.10f}, McWeeny {tr_mc:.6f}")
errP = np.abs(X - C[:, :N] @ C[:, :N].T).max()
dm = 2*Z @ X @ Z
E_pur, band = mf.energy_tot(dm), np.sum(X*H)
assert errP < 1e-9 and abs(band - eps[:N].sum()) < 1e-9
assert np.abs(dm - mf.make_rdm1()).max() < 1e-5 and abs(E_pur - mf.e_tot) < 1e-8
print(f"steps {len(hist)}, multiplications {mults}, max|X-P|={errP:.1e}")
print(f"Tr(XH)={band:.8f} Ha, occupied orbital sum={eps[:N].sum():.8f} Ha")
print(f"E(purified)={E_pur:.8f} Ha = {E_pur*eV:.4f} eV, E(SCF)={mf.e_tot:.8f} Ha")
Y = X0.copy()
for _ in range(60):
    Y = poly_step(Y, Y @ Y, 3.0)
assert abs(np.trace(Y) - N) > 0.5
print(f"pure McWeeny from X0 ends with trace {np.trace(Y):.6f}")

# ---- high-precision iteration on eigenvalues
mp.mp.dps = 2500
def scalar_run(start, N):
    v, out, reset = [mp.mpf(float(t)) for t in start], [], False
    for _ in range(200):
        c = (N - sum(F(t) for t in v))/sum(G(t) for t in v)
        s, A, B = sum(v[N:]), sum((1 - t)**2 for t in v[:N]), sum(t**2 for t in v[N:])
        out.append((c, s, A, B, reset))
        if s < mp.mpf(10)**-1000:
            return out
        reset = 0 <= c <= 6
        v = [F(t) + c*G(t) if reset else t*t if c < 0 else 2*t - t*t for t in v]
    raise AssertionError("no convergence")
def asymptotics(start, N, go, gv, label):
    out = scalar_run(start, N)
    bound = mp.mpf(1)/(4*max(N, len(start) - N))
    for u, nxt in zip(out, out[1:]):
        if u[4] and u[1] <= bound:
            assert 0 <= u[0] <= 6 and nxt[1] <= 6*u[1]**2
    c, s, A, B, _ = out[-2]; s_new, s_old = out[-1][1], out[-3][1]
    order = mp.log(s_new/s)/mp.log(s/s_old)
    assert abs(order - 2) < 1e-3 and abs(s_new*(A + B)/(6*A*B) - 1) < 1e-20
    assert abs(c - 6*A/(A + B)) < 1e-20
    assert abs(c - mp.mpf(6*gv)/(go + gv)) < 1e-6 and abs(s_new/s**2 - mp.mpf(6)/(go + gv)) < 1e-6
    print(f"{label}: order {float(order):.6f}, gamma limit {float(c):.6f}, s'/s^2 {float(s_new/s**2):.6f}")
    return out
out = asymptotics(x0, N, 1, 1, "water")
for e, u in zip(hist, out):
    if e[3] > 1e-6:
        assert abs(e[1] - float(u[0])) < 1e-6*(1 + abs(e[1]))
nb = next(n for n, u in enumerate(out) if u[4] and u[1] <= 1/(4*max(N, M - N)))
print(f"water basin bound s<={1/(4*max(N, M-N)):.5f} first met at n={nb}, s={float(out[nb][1]):.4e}")
levels = np.array([-1, -0.5, 0.5, 0.5, 1.2])
print("model levels (Ha):", levels, "N=2, bounds -1.5, 1.5")
asymptotics((1.5 - levels)/3, 2, 1, 2, "model go=1 gv=2")

# ---- local theorem on random and extreme error patterns, and a counterexample
rng = np.random.default_rng(7)
def gamma_of(d, e):
    v = np.concatenate([1 - d, e])
    return (len(d) - F(v).sum())/G(v).sum()
for _ in range(300):
    no, nv = rng.integers(1, 30), rng.integers(2, 30)
    s = 1/(4*max(no, nv))
    for d, e in ((rng.dirichlet(np.ones(no)), rng.dirichlet(np.ones(nv))),
                 (np.ones(no)/no, np.eye(nv)[0]), (np.eye(no)[0], np.ones(nv)/nv)):
        c = gamma_of(s*d, s*e)
        assert 0 <= c <= 6 and p(s*e, c).sum() <= 6*s*s
s_bad, n_bad = 0.3, 20
c_bad = gamma_of(np.full(n_bad, s_bad/n_bad), s_bad*np.eye(n_bad)[0])
assert c_bad < 0
print(f"correct trace, N={n_bad}, equal d_i, one e, s={s_bad}: gamma={c_bad:.5f}")

# ---- random gapped Hamiltonians with known projector: spectrum, order, limit
dim, gap, cases, worst, longest = 30, 0.02, 40, 0.0, 0
for _ in range(cases):
    n_occ = int(rng.integers(1, dim))
    e = np.sort(rng.uniform(-1, 1, dim)); e[n_occ:] += gap
    Q = np.linalg.qr(rng.normal(size=(dim, dim)))[0]
    Hr = Q @ np.diag(e) @ Q.T; Hr = 0.5*(Hr + Hr.T)
    Xr, hr, _m = trs4(Hr, n_occ)
    for entry in hr:
        d = np.diag(Q.T @ entry[4] @ Q)
        assert d.min() > -1e-10 and d.max() < 1 + 1e-10 and np.diff(d).max() < 1e-10
    worst = max(worst, np.abs(Xr - Q[:, :n_occ] @ Q[:, :n_occ].T).max())
    longest = max(longest, len(hr))
assert worst < 1e-9
print(f"{cases} random H, M={dim}, gap>={gap} Ha: worst |X-P|={worst:.1e}, most steps {longest}")
print("finished without a failed check")
```

Output:

```
family p = g*x**2 + x**4*(g - 3) + x**3*(4 - 2*g)
monotonic on grid for gamma from -0.0004 to 6.0004
maps into [0,1] on grid for gamma from -0.0004 to 6.0004
gamma=-4: extremum at x*=0.285714, p(x*)=-0.093294
gamma=10: extremum at x*=0.714286, p(x*)=1.093294
gamma=0: fixed point beta=0.767592, slope=1.643211
gamma=3: fixed point beta=0.500000, slope=1.500000
gamma=6: fixed point beta=0.232408, slope=1.643211
water: R(OH)=0.96 A = 1.81414 bohr, angle=104.5 deg, M=13, N=5
levels (Ha): lowest -20.56095 HOMO -0.50124 LUMO 0.20313 top 1.69604
Gershgorin bounds (Ha): -24.67707 4.83626
X0 eigenvalues: core 0.86053 HOMO 0.18085 LUMO 0.15698
step 0: TrF=1.064291 TrG=0.211292 gamma=18.62689
unrestricted step 0 would give largest eigenvalue 1.17216
 n  branch     gamma    Tr X_n      Tr G_n
 0 2X-X^2   18.6269  2.655072  2.1129e-01
 1 2X-X^2    6.6524  4.288612  4.7121e-01
 2 F+gG      0.8697  6.667766  7.0952e-01
 3 F+gG      4.3868  5.000000  5.3991e-01
 4 F+gG      4.2444  5.000000  4.7672e-01
 5 F+gG      3.9212  5.000000  3.7170e-01
 6 F+gG      3.2478  5.000000  2.5399e-01
 7 F+gG      2.5107  5.000000  1.6247e-01
 8 F+gG      2.4133  5.000000  7.9468e-02
 9 F+gG      2.5670  5.000000  1.8836e-02
10 F+gG      2.6455  5.000000  1.1407e-03
11 F+gG      2.6748  5.000000  4.8478e-06
12 F+gG      2.8920  5.000000  9.9361e-11
13 last      3.0000  5.000000  4.4236e-20
first reset n=2: TrF=4.382904, Tr after=5.0000000000, McWeeny 6.511455
steps 14, multiplications 26, max|X-P|=8.9e-16
Tr(XH)=-23.68597769 Ha, occupied orbital sum=-23.68597769 Ha
E(purified)=-75.98394030 Ha = -2067.6283 eV, E(SCF)=-75.98394030 Ha
pure McWeeny from X0 ends with trace 1.000000
water: order 2.000000, gamma limit 3.000000, s'/s^2 3.000000
water basin bound s<=0.03125 first met at n=10, s=3.1231e-02
model levels (Ha): [-1.  -0.5  0.5  0.5  1.2] N=2, bounds -1.5, 1.5
model go=1 gv=2: order 2.000000, gamma limit 4.000000, s'/s^2 2.000000
correct trace, N=20, equal d_i, one e, s=0.3: gamma=-1.18097
40 random H, M=30, gap>=0.02 Ha: worst |X-P|=2.7e-12, most steps 20
finished without a failed check
```
